# Zero-Field Levels of the Spin-3/2 Silicon Vacancy in SiC

## Problem

The negatively charged silicon vacancy in silicon carbide has a ground state with spin $S=3/2$ and no orbital degeneracy. In zero magnetic field, and with no nuclear spin coupled to the centre, its spin Hamiltonian is

$$
H=D\left[S_z^2-\tfrac13S(S+1)\right]+E\left(S_x^2-S_y^2\right).
$$

The spin operators are dimensionless. The real parameters $D$ (axial) and $E$ (transverse) are frequencies, so an eigenvalue of $H$ times Planck's constant $h$ is an energy. The axes $x,y,z$ are the principal axes of the zero-field interaction.

(a) Write $H$ as a matrix in the states $|m\rangle$ of $S_z$.

(b) Find its eigenvalues and the gap between the levels.

(c) Find the eigenstates and say how they depend on the sign of $D$.

(d) Explain the degeneracy by time reversal, and find what a magnetic field along $z$ does to it.

(e) What does a measured gap reveal about $D$ and $E$? Is there a response that is more sensitive to a small $E$?

(f) Evaluate the results for $D=35$ MHz and $E=3$ MHz. Compare the effect of $E$ with those of a stray field of 0.05 mT, of nearby nuclear spins, and of a temperature of 300 K.

## Solution

### Where the two parameters come from

An interaction quadratic in the spin has, along its principal axes, the form $D_xS_x^2+D_yS_y^2+D_zS_z^2$. A common part of the three coefficients multiplies $S_x^2+S_y^2+S_z^2=S(S+1)$ and shifts all levels equally, so we may take $D_x+D_y+D_z=0$. Two numbers remain, and we set

$$
D_x=-\tfrac13D+E,\qquad D_y=-\tfrac13D-E,\qquad D_z=\tfrac23D .
$$

Replacing $S_x^2+S_y^2$ by $S(S+1)-S_z^2$ in the terms with $D$ gives the stated $H$.

In the unstrained crystal the vacancy has a threefold axis, taken as $z$. A rotation by $120^\circ$ about it multiplies $S_+^2$, where $S_\pm=S_x\pm iS_y$, by a phase of $\pm240^\circ$. The $E$ term consists of $S_+^2$ and $S_-^2$, as shown below, so it is not invariant and symmetry requires $E=0$. A nonzero $E$ means that something, such as strain, has lowered the symmetry.

### (a) The matrix

For $S=3/2$ we have $S(S+1)/3=5/4$. The diagonal elements are therefore

$$
m=\pm\tfrac32:\; D\left(\tfrac94-\tfrac54\right)=D,\qquad
m=\pm\tfrac12:\; D\left(\tfrac14-\tfrac54\right)=-D .
$$

For the transverse term, insert $S_x=(S_++S_-)/2$ and $S_y=(S_+-S_-)/(2i)$:

$$
S_x^2=\tfrac14\left(S_+^2+S_-^2+S_+S_-+S_-S_+\right),
$$
$$
S_y^2=-\tfrac14\left(S_+^2+S_-^2-S_+S_--S_-S_+\right).
$$

The mixed products cancel in the difference, which leaves

$$
S_x^2-S_y^2=\tfrac12\left(S_+^2+S_-^2\right).
$$

This operator changes $m$ by two and has no diagonal elements. Its size follows from $S_+|m\rangle=\sqrt{S(S+1)-m(m+1)}\,|m+1\rangle$:

$$
S_+|-\tfrac32\rangle=\sqrt3\,|-\tfrac12\rangle,\quad
S_+|-\tfrac12\rangle=2\,|\tfrac12\rangle,\quad
S_+|\tfrac12\rangle=\sqrt3\,|\tfrac32\rangle .
$$

Two successive steps give

$$
\langle\tfrac32|S_+^2|-\tfrac12\rangle=\langle\tfrac12|S_+^2|-\tfrac32\rangle=2\sqrt3 ,
$$

and the factor $E/2$ turns this into a coupling $\sqrt3E$. In the order $|\tfrac32\rangle,|-\tfrac12\rangle,|-\tfrac32\rangle,|\tfrac12\rangle$ the matrix is

$$
H=\begin{pmatrix}
D&\sqrt3E&0&0\\
\sqrt3E&-D&0&0\\
0&0&D&\sqrt3E\\
0&0&\sqrt3E&-D
\end{pmatrix}.
$$

### (b) The levels

The two blocks are equal, so each eigenvalue occurs twice. For one block,

$$
\det\begin{pmatrix}D-\lambda&\sqrt3E\\ \sqrt3E&-D-\lambda\end{pmatrix}
=\lambda^2-D^2-3E^2=0 .
$$

Hence

$$
\lambda=\pm R,\qquad R=\sqrt{D^2+3E^2},\qquad
\boxed{\Delta=2R=2\sqrt{D^2+3E^2}} .
$$

There are two doublets, separated by $\Delta$. Squaring the block confirms this: both diagonal elements become $D^2+3E^2$, and the off-diagonal ones become $D\sqrt3E-\sqrt3E\,D=0$. Thus $H^2=R^2$ times the identity, which permits no eigenvalues other than $\pm R$. Since $H$ has zero trace, each sign occurs twice when $R\neq0$. If $D=E=0$, the doublets merge into one fourfold level.

Two limits are useful. For $E=0$ the gap is $2|D|$, between the pairs $m=\pm3/2$ and $m=\pm1/2$. For $D=0$ it is $2\sqrt3|E|$: the transverse term alone also leaves two doublets.

### (c) The states

For $R\ne0$ define an angle $\theta$ by

$$
\cos2\theta=\frac DR,\qquad \sin2\theta=\frac{\sqrt3E}{R}.
$$

This is possible because the squares add to one. Each block is then $R$ times a matrix with rows $(\cos2\theta,\sin2\theta)$ and $(\sin2\theta,-\cos2\theta)$. Acting on the column $(\cos\theta,\sin\theta)$ it gives

$$
\cos2\theta\cos\theta+\sin2\theta\sin\theta=\cos\theta,\qquad
\sin2\theta\cos\theta-\cos2\theta\sin\theta=\sin\theta ,
$$

so this column belongs to $+R$. The orthogonal column $(-\sin\theta,\cos\theta)$ must then belong to $-R$. Written out, the states are

$$
|u_a\rangle=\cos\theta\,|\tfrac32\rangle+\sin\theta\,|-\tfrac12\rangle,\quad
|u_b\rangle=\cos\theta\,|-\tfrac32\rangle+\sin\theta\,|\tfrac12\rangle
$$

for the upper doublet, and

$$
|l_a\rangle=-\sin\theta\,|\tfrac32\rangle+\cos\theta\,|-\tfrac12\rangle,\quad
|l_b\rangle=-\sin\theta\,|-\tfrac32\rangle+\cos\theta\,|\tfrac12\rangle
$$

for the lower one. The weight of $|m|=1/2$ in the upper states is

$$
\sin^2\theta=\tfrac12(1-\cos2\theta)=\tfrac12\left(1-\frac DR\right).
$$

When $|E|\ll|D|$ and $D>0$, this weight is small and the upper doublet is mainly $m=\pm3/2$. When $D<0$ it is close to one, and the upper doublet is mainly $m=\pm1/2$. The gap is the same for both signs. At $D=0$ the weights are equal, and neither doublet can be labelled by $|m|$.

### (d) Time reversal and a magnetic field

Time reversal $T$ is antiunitary and reverses every spin component. $H$ is quadratic in the spin with real coefficients, so it commutes with $T$, and $T|\psi\rangle$ has the same energy as $|\psi\rangle$. It remains to show that these are different states. With the usual phases,

$$
T|m\rangle=(-1)^{S-m}|-m\rangle,\qquad
T^2|m\rangle=(-1)^{S-m}(-1)^{S+m}|m\rangle=(-1)^{2S}|m\rangle=-|m\rangle .
$$

An antiunitary operator obeys $\langle T\phi|T\chi\rangle=\langle\chi|\phi\rangle$. Setting $\phi=T\psi$ and $\chi=\psi$ gives

$$
\langle T^2\psi|T\psi\rangle=\langle\psi|T\psi\rangle .
$$

Since $T^2=-1$, the left side is $-\langle\psi|T\psi\rangle$. The overlap therefore equals its own negative and vanishes. The states are orthogonal, and each level is at least doubly degenerate: these are Kramers doublets. Here the signs work out to $T|u_a\rangle=|u_b\rangle$ and $T|l_a\rangle=|l_b\rangle$, so time reversal carries one block into the other.

A magnetic field removes this protection, because its coupling is linear in the spin and changes sign under $T$. For a field $B$ along $z$ add $bS_z$, with $b=g\mu_BB/h$, where $g$ is the g factor and $\mu_B$ the Bohr magneton. The threefold site also allows two terms that are linear in $B$ and cubic in the spin. They are neglected here, and neither of them connects $m=\pm3/2$ with $m=\pm1/2$. The term $bS_z$ is diagonal and leaves the blocks separate. In the first block the diagonal elements become $D+\tfrac32b$ and $-D-\tfrac12b$, with mean $\tfrac12b$ and half-difference $D+b$. In the second block $b$ changes sign. The levels are

$$
\lambda_a=\tfrac12b\pm\sqrt{(D+b)^2+3E^2},\qquad
\lambda_b=-\tfrac12b\pm\sqrt{(D-b)^2+3E^2}.
$$

To first order in $b$ the square roots are $R\pm bD/R$. The splittings within the doublets are then

$$
\delta_{\rm upper}=|b|\left|1+\frac{2D}{R}\right|,\qquad
\delta_{\rm lower}=|b|\left|1-\frac{2D}{R}\right| .
$$

At $E=0$ and $D>0$ they are $3|b|$ and $|b|$, as expected for $m=\pm3/2$ and $m=\pm1/2$.

The distance between the centres of the two doublets is the sum of the two square roots. Its first-order terms cancel. The second derivative of $\sqrt{x^2+3E^2}$ at $x=D$ is $3E^2/R^3$, so the distance is $2R+3E^2b^2/R^3$ to second order. A weak field along $z$ thus splits the doublets but hardly moves their centres. The exception is $|E|=|D|$, where $R=2|D|$: one of the two first-order factors vanishes, and that doublet splits only at third order in $b$.

### (e) What the gap reveals

The gap fixes $D^2+3E^2$ and nothing more. The pairs $(D,E)$ and $(R,0)$ have the same zero-field spectrum. The reason can be seen from the principal values:

$$
D_x^2+D_y^2+D_z^2=\tfrac29D^2+2E^2+\tfrac49D^2=\tfrac23\left(D^2+3E^2\right).
$$

The gap measures the overall strength of the interaction, which does not depend on how the strength is shared among the axes.

If $D$ is known independently for the same, strained centre, $E$ can be found from the growth of the gap. Let $q=3E^2/D^2$. For small $q$,

$$
\Delta-2|D|=2|D|\left(\sqrt{1+q}-1\right)
=\frac{3E^2}{|D|}\left(1-\frac q4+\dots\right).
$$

The growth is of second order in $E$, because the $E$ term has no matrix elements within either unperturbed doublet. It also hides the sign of $E$.

An oscillating magnetic field along $z$ gives a transition amplitude of first order in $E$. It drives transitions through $S_z$, and

$$
\langle l_a|S_z|u_a\rangle=-\tfrac32\sin\theta\cos\theta-\tfrac12\sin\theta\cos\theta=-\sin2\theta .
$$

The second block gives $+\sin2\theta$, and elements between blocks vanish because $S_z$ does not change $m$. The size is

$$
|\sin2\theta|=\frac{\sqrt3|E|}{R}.
$$

This is zero at $E=0$ and proportional to $|E|$ as long as $|E|\ll|D|$. Under a coherent resonant drive the Rabi frequency is proportional to this matrix element, so it is of first order in $E$. The transition rate under a weak drive, when coherence is lost quickly, goes as the square. It is then of second order, like the growth of the gap, but it starts from zero, so it can be noticed without knowing $D$ precisely. A line that appears under a $z$ drive is therefore a sign of $E$, provided that the drive is well aligned and that no static field or nuclear spin mixes the states. Here $z$ is the principal axis, which in a strained crystal need not be the threefold axis. With $D=35$ MHz, a shear term $F(S_xS_z+S_zS_x)$ with $F=3$ MHz tilts the principal axis by about $5^\circ$. It gives a matrix element of 0.07 for a drive along the crystal axis, although the principal-axis $E$ is only 0.13 MHz. The other conditions are not mild either. With the numbers of part (f), where $E=3$ MHz gives 0.147, a centre with $E=0$ shows 0.15 for a drive $10^\circ$ off axis, up to 0.11 with one silicon-29 nucleus in the second shell, and 0.02 in a transverse field of 0.05 mT.

A transverse drive responds at first order in $E$ even in the rate. It connects the two blocks, and the states of part (c) give

$$
\langle l_b|S_x|u_a\rangle=\tfrac{\sqrt3}{2}\cos2\theta+\tfrac12\sin2\theta,\qquad
\left|\langle l_b|S_y|u_a\rangle\right|=\left|\tfrac{\sqrt3}{2}\cos2\theta-\tfrac12\sin2\theta\right| .
$$

For $|E|\ll|D|$ the difference of the two squares divided by their sum is about $2E/D$, so it also changes sign with $E$. With the numbers of part (f) the elements are 0.930 and 0.783, and the ratio is 0.17. This needs a comparison of two drive directions at equal amplitude, and centres whose $x$ and $y$ axes are known.

### (f) Numbers for a vacancy in 4H-SiC

The value $D=35$ MHz is a rough typical one for the silicon vacancy on one of the two inequivalent silicon sites of 4H-SiC. The value $E=3$ MHz is chosen to represent a strongly strained crystal. It is not a measured value, and it is far from the $E=0$ of the unstrained crystal. Both are treated below as exact inputs, so that small changes can be followed.

The coupling is $\sqrt3E=5.196$ MHz, and

$$
R=\sqrt{35^2+3\cdot3^2}\ \text{MHz}=\sqrt{1252}\ \text{MHz}=35.384\ \text{MHz}.
$$

The gap is $\Delta=70.77$ MHz, or 292.7 neV. Without $E$ it would be 70.0 MHz, so $E$ adds 0.767 MHz. The leading estimate $3E^2/|D|=27/35$ MHz gives 0.771 MHz. It is too large by about half a percent of the growth, in line with the correction $q/4=27/(4\cdot1225)=0.0055$.

The mixing angle is $4.22^\circ$, and the upper states contain 0.54 % of $|m|=1/2$. The matrix element for a drive along $z$ is $5.196/35.384=0.147$. For comparison, a drive along $x$ at $E=0$ has $\langle\tfrac32|S_x|\tfrac12\rangle=\sqrt3/2=0.866$. At equal drive amplitude, the weak-drive rate for the $z$ line is then about $(0.147/0.866)^2\approx3\,\%$ of that reference.

**Stray field.** A field of 0.05 mT is roughly that of the Earth. With $g=2.0$ it gives $b=1.40$ MHz. Along $z$ it splits the upper doublet by 4.17 MHz and the lower one by 1.37 MHz, in agreement with the first-order factors $1+2D/R=2.98$ and $|1-2D/R|=0.98$. Among fields along $x$, $y$ and $z$, the largest shift of a level is 2.1 MHz, nearly three times the growth of the gap due to $E$. To read $E$ from the gap one must shield or compensate the field, or else account for it. For a field along $z$ the doublet centres serve well: their distance changes by $3E^2b^2/R^3\approx0.001$ MHz. For other directions the change is larger, up to about 0.05 MHz, but still small against the 0.77 MHz due to $E$.

**Nuclear spins.** Silicon-29 and carbon-13 have nuclear spin $I=1/2$. Take one such nucleus with an isotropic coupling $A\,\mathbf S\cdot\mathbf I$, $A>0$. At $E=0$ the states with $m+m_I=0$ form a closed pair, $|\tfrac12,-\tfrac12\rangle$ and $|-\tfrac12,\tfrac12\rangle$. Both have diagonal element $-D-A/4$. The flip-flop term $\tfrac A2(S_+I_-+S_-I_+)$ couples them by $\tfrac A2\cdot2=A$. The levels are $-D-\tfrac A4\pm A$, and the lower one is shifted by $-\tfrac54A$.

For a silicon-29 nucleus in the second shell, with a rough $A=8$ MHz, this is 10 MHz. The full calculation with $E=3$ MHz gives 9.9 MHz as the largest shift. For a carbon-13 nucleus next to the vacancy, with a rough $A=50$ MHz, the estimate is 62.5 MHz and the full result 62 MHz. That is comparable with the gap itself, so the picture of two doublets fails for such a centre. The real carbon coupling is also anisotropic, which this estimate leaves out.

The vacancy has 4 nearest carbon sites and 12 silicon sites in the second shell. With rough natural abundances of 1.1 % and 4.7 %, the fraction of centres with no nuclear spin on these sites is

$$
(1-0.011)^4(1-0.047)^{12}\approx0.54 .
$$

About half of the centres are thus free of the couplings considered here. More distant nuclei still act on them, and their effect has not been estimated.

**Temperature.** At 300 K the relative population difference between the doublets is $\tanh(h\Delta/2k_BT)=5.7\times10^{-6}$, with $k_B$ Boltzmann's constant. The levels are unaffected in this model, but a resonant drive between almost equally filled levels changes the populations very little. Optical detection of the resonance therefore relies on light to pump the centre into one doublet first.

For a real sample, the assumption that breaks first is that of an isolated electron spin in zero field. An unshielded field of the Earth's size gives a largest level shift of 1 to 2 MHz, depending on its direction, and a single nearby nucleus a largest shift of about 10 to 60 MHz, whereas the chosen transverse term changes the gap by 0.8 MHz. The formula for $\Delta$ describes centres without close nuclear spins in a compensated field. Even there, $E$ can be extracted from the gap only if $2|D|$ is known to much better than 0.8 MHz. The $D$ of the unstrained crystal does not serve for this, because the strain that produces $E$ generally shifts $D$ at first order as well. As an illustration, a purely uniaxial change of the interaction along $x$ that gives $|E|=3$ MHz also changes $D$ by 3 MHz, and the gap then moves by 5 to 7 MHz instead of 0.8 MHz. The numerical output lists the main values of part (f) together.

## Numbers as computed

```
Silicon vacancy in 4H-SiC, S = 3/2, zero field
input D (rough typical value)          35.0 MHz
input E (chosen, strained crystal)     3.0 MHz
off-diagonal element sqrt(3) E         5.1962 MHz
D^2 + 3 E^2                            1252.0 MHz^2
four numerical levels                  -35.3836 -35.3836 35.3836 35.3836 MHz
R                                      35.3836 MHz
gap 2R                                 70.7672 MHz
gap 2R                                 292.67 neV
gap at E = 0                           70.0 MHz
growth of gap due to E                 0.7672 MHz
estimate 3 E^2/|D|                     0.7714 MHz
mixing angle theta                     4.222 deg
weight of |m|=1/2 in upper states      0.00542
z-drive matrix element, size           0.1469
Neglected effects
stray field                            0.05 mT
g factor used                          2.0
g mu_B B / h                           1.400 MHz
largest level shift, field x, y or z   2.085 MHz
lower doublet splitting, field on z    1.369 MHz
upper doublet splitting, field on z    4.168 MHz
silicon-29 coupling (rough)            8 MHz
largest level shift from it            9.9 MHz
carbon-13 coupling (rough)             50 MHz
largest level shift from it            62 MHz
silicon-29 abundance (rough), 12 sites 4.7 %
carbon-13 abundance (rough), 4 sites   1.1 %
centres with no such nucleus           54 %
temperature                            300 K
thermal population difference          5.66e-06
```
